**Mott's quarter-power law tested by minimization, random sampling and percolation**

The program tests ln σ = const − (T₀/T)^(1/4) with k_BT₀ = C/(g a³), where g is the constant density of localized states, a the decay length of the amplitude and C = 512/(9π) in Mott's estimate. It asserts that numerical minimization of the hop exponent reproduces the closed formulas for hop length, energy mismatch and activation energy. Random sampling of the easiest hop from a Fermi-level site must agree with its derived mean exponent within 2 %, and with an energy share of one quarter within 0.015. A percolation search between two electrodes, which does not use Mott's formula, must give a temperature power within 0.025 of −1/4 and the expected changes when g or a is halved within 4 %. The output shows a power of −0.250 and percolation coefficients between 17.5 (the printed value, at k_BT = 0.02 eV) and 18.4 at the four temperatures, against Mott's 18.1, for a finite box and eight samples. When the energy window is many times wider than the band of states, at k_BT = 0.5 to 2 eV, the power shrinks in magnitude to −0.045, so the law fails there as expected.

## Program and output

```python
# Result under test: Mott variable-range hopping in three dimensions,
#   ln(sigma) = const - (T0/T)**(1/4),  kB*T0 = C/(g*a**3),  C = 512/(9*pi).
# g: constant density of localized states (1/(eV angstrom^3))
# a: decay length of the amplitude exp(-r/a) (angstrom)
# kt: thermal energy kB*T (eV); energies are measured from the Fermi level.
# R, W: length and energy mismatch of the optimum hop.
# The percolation search uses random sites and never uses Mott's formula.
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(20)
g, a, half_band = 1.0e-5, 10.0, 0.5
box = 1300.0
kts = np.array([0.0025, 0.005, 0.01, 0.02])
kb = constants.physical_constants["Boltzmann constant in eV/K"][0]
C = 512 / (9 * np.pi)
kt0 = C / (g * a**3)


def numerical_optimum(kt):
    """Minimize the hop exponent with one expected state in the search region."""
    def exponent(log_r):
        r = np.exp(log_r)
        w = 1 / (g * 4 * np.pi * r**3 / 3)
        return 2 * r / a + w / kt
    res = minimize_scalar(exponent, bounds=(np.log(5.0), np.log(2000.0)),
                          method="bounded", options={"xatol": 1e-10})
    r = np.exp(res.x)
    return r, 1 / (g * 4 * np.pi * r**3 / 3), res.fun


# Optimum hop: numerical minimum against the closed formulas
s_mott = (kt0 / kts) ** 0.25
r_mott = (9 * a / (8 * np.pi * g * kts)) ** 0.25
w_mott = kts * s_mott / 4
numeric = np.array([numerical_optimum(kt) for kt in kts])
assert np.allclose(numeric[:, 0], r_mott, rtol=1e-5)
assert np.allclose(numeric[:, 1], w_mott, rtol=1e-5)
assert np.allclose(numeric[:, 2], s_mott, rtol=1e-9)

# Apparent activation energy from a finite difference in 1/kt
activation = []
for kt in kts:
    b, h = 1 / kt, 1e-3 / kt
    activation.append((numerical_optimum(1 / (b + h))[2]
                       - numerical_optimum(1 / (b - h))[2]) / (2 * h))
activation = np.array(activation)
assert np.allclose(activation, w_mott, rtol=1e-4)

# Easiest upward hop from a site at the Fermi level, by random sampling
radius, origins = 250.0, 4000
mean_count = g * half_band * 4 * np.pi * radius**3 / 3
best = np.zeros((origins, len(kts)))
share = np.zeros((origins, len(kts)))
for m in range(origins):
    count = rng.poisson(mean_count)
    dist = radius * rng.random(count) ** (1 / 3)
    energy = half_band * rng.random(count)
    for q, kt in enumerate(kts):
        s_all = 2 * dist / a + energy / kt
        k = np.argmin(s_all)
        best[m, q] = s_all[k]
        share[m, q] = energy[k] / kt / s_all[k]
easy_mc = best.mean(axis=0)
easy_formula = gamma(1.25) * (24 / (np.pi * g * kts * a**3)) ** 0.25
assert np.allclose(easy_mc, easy_formula, rtol=0.02)  # sampling error 0.4 %
assert np.allclose(share.mean(axis=0), 0.25, atol=0.015)

# Pair exponent: Fermi occupations and phonon absorption against |E| form
ei, ej = rng.uniform(-half_band, half_band, (2, 5000))
kt = 0.01
minus_log_rate = (np.logaddexp(0, ei / kt) + np.logaddexp(0, -ej / kt)
                  + np.maximum(ej - ei, 0) / kt)
pair_form = (abs(ei) + abs(ej) + abs(ei - ej)) / (2 * kt)
excess = minus_log_rate - pair_form
assert excess.min() > -1e-9 and excess.max() < 2 * np.log(2) + 1e-9


def percolation_exponent(pos, en, kt, decay):
    """Smallest exponent at which linked sites join two opposite electrodes."""
    growth, high = 1.15, 4.0
    while True:
        high *= growth
        active = abs(en) < kt * high
        p, e = pos[active], en[active]
        n = len(p)
        if n < 2:
            continue
        i, j = cKDTree(p).query_pairs(decay * high / 2,
                                      output_type="ndarray").T
        length = np.sqrt(((p[i] - p[j]) ** 2).sum(axis=1))
        link = (2 * length / decay
                + (abs(e[i]) + abs(e[j]) + abs(e[i] - e[j])) / (2 * kt))
        left = 2 * p[:, 0] / decay + abs(e) / kt
        right = 2 * (box - p[:, 0]) / decay + abs(e) / kt
        idx = np.arange(n)
        rows = np.concatenate([i, idx, idx])
        cols = np.concatenate([j, np.full(n, n), np.full(n, n + 1)])
        cost = np.concatenate([link, left, right])
        keep = cost < high
        rows, cols, cost = rows[keep], cols[keep], cost[keep]

        def spans(level):
            m = cost < level
            graph = coo_matrix((np.ones(m.sum()), (rows[m], cols[m])),
                               shape=(n + 2, n + 2))
            label = connected_components(graph, directed=False)[1]
            return label[n] == label[n + 1]

        if spans(high):
            break
    low = high / growth
    for _ in range(11):
        mid = (low + high) / 2
        if spans(mid):
            high = mid
        else:
            low = mid
    return (low + high) / 2


samples = 8
hot = np.array([0.5, 2.0])
perc, perc_hot, half_g, half_a = [], [], [], []
for _ in range(samples):
    number = rng.poisson(g * 2 * half_band * box**3)
    pos = box * rng.random((number, 3))
    en = rng.uniform(-half_band, half_band, number)
    perc.append([percolation_exponent(pos, en, kt, a) for kt in kts])
    perc_hot.append([percolation_exponent(pos, en, kt, a) for kt in hot])
    thin = rng.random(number) < 0.5
    half_g.append(percolation_exponent(pos[thin], en[thin], 0.01, a))
    half_a.append(percolation_exponent(pos, en, 0.01, a / 2))
perc = np.array(perc)
s_perc = perc.mean(axis=0)
s_error = perc.std(axis=0, ddof=1) / np.sqrt(samples)
s_hot = np.mean(perc_hot, axis=0)
power = np.polyfit(np.log(kts), np.log(s_perc), 1)[0]
power_hot = np.log(s_hot[1] / s_hot[0]) / np.log(hot[1] / hot[0])
ratio_g = np.mean(half_g) / s_perc[2]
ratio_a = np.mean(half_a) / s_perc[2]
C_perc = s_perc[3] ** 4 * g * kts[3] * a**3

# Tolerances allow for the finite box and the few random samples
assert abs(power + 0.25) < 0.025
assert abs(ratio_g / 2**0.25 - 1) < 0.04
assert abs(ratio_a / 2**0.75 - 1) < 0.04
assert np.all(abs(s_perc / s_mott - 1) < 0.10)
assert np.all(kts * s_perc < half_band)
assert np.all(hot * s_hot > half_band) and abs(power_hot) < 0.12

print(f"density of states g = {g:.1e} per eV per angstrom^3")
print(f"decay length a = {a:.1f} angstrom")
print(f"band half-width = {half_band:.2f} eV")
print(f"Mott coefficient C = {C:.3f}")
print(f"kB*T0 = {kt0:.1f} eV")
print(f"T0 = {kt0 / kb:.3e} K")
for q, kt in enumerate(kts):
    print(f"--- kB*T = {kt:.4f} eV")
    print(f"optimum R = {r_mott[q]:.2f} angstrom, W = {w_mott[q]:.5f} eV")
    print(f"Mott exponent = {s_mott[q]:.3f}, "
          f"numerical minimum = {numeric[q, 2]:.3f}")
    print(f"activation energy, finite difference = {activation[q]:.5f} eV")
    print(f"easiest hop: sampled {easy_mc[q]:.3f}, "
          f"formula {easy_formula[q]:.3f}")
    print(f"easiest hop: energy share = {share[:, q].mean():.4f}")
    print(f"percolation exponent = {s_perc[q]:.2f} +- {s_error[q]:.2f}")
    print(f"percolation energy window = {kt * s_perc[q]:.3f} eV")
print("--- tests of the law")
print(f"largest excess over pair exponent = {excess.max():.3f}")
print(f"box side = {box:.0f} angstrom, samples = {samples}")
print(f"percolation power of T = {power:.4f}")
print(f"percolation coefficient (kB*T = {kts[3]:.2f} eV) = {C_perc:.1f}")
print(f"g halved: exponent ratio {ratio_g:.3f}, law {2**0.25:.3f}")
print(f"a halved: exponent ratio {ratio_a:.3f}, law {2**0.75:.3f}")
for kt, s in zip(hot, s_hot):
    print(f"hot case kB*T = {kt:.1f} eV: percolation exponent {s:.2f}")
print(f"hot case power of T = {power_hot:.3f}")
print(f"Mott conductivity ratio, {kts[3]:.4f} to {kts[0]:.4f} eV = "
      f"{np.exp(s_mott[0] - s_mott[3]):.3e}")
print("all assertions hold")
```

Output:

```
density of states g = 1.0e-05 per eV per angstrom^3
decay length a = 10.0 angstrom
band half-width = 0.50 eV
Mott coefficient C = 18.108
kB*T0 = 1810.8 eV
T0 = 2.101e+07 K
--- kB*T = 0.0025 eV
optimum R = 109.40 angstrom, W = 0.01823 eV
Mott exponent = 29.173, numerical minimum = 29.173
activation energy, finite difference = 0.01823 eV
easiest hop: sampled 21.224, formula 21.311
easiest hop: energy share = 0.2470
percolation exponent = 28.96 +- 0.26
percolation energy window = 0.072 eV
--- kB*T = 0.0050 eV
optimum R = 91.99 angstrom, W = 0.03066 eV
Mott exponent = 24.532, numerical minimum = 24.532
activation energy, finite difference = 0.03066 eV
easiest hop: sampled 17.859, formula 17.920
easiest hop: energy share = 0.2480
percolation exponent = 24.59 +- 0.20
percolation energy window = 0.123 eV
--- kB*T = 0.0100 eV
optimum R = 77.36 angstrom, W = 0.05157 eV
Mott exponent = 20.629, numerical minimum = 20.629
activation energy, finite difference = 0.05157 eV
easiest hop: sampled 15.070, formula 15.069
easiest hop: energy share = 0.2416
percolation exponent = 20.70 +- 0.10
percolation energy window = 0.207 eV
--- kB*T = 0.0200 eV
optimum R = 65.05 angstrom, W = 0.08673 eV
Mott exponent = 17.347, numerical minimum = 17.347
activation energy, finite difference = 0.08673 eV
easiest hop: sampled 12.740, formula 12.672
easiest hop: energy share = 0.2440
percolation exponent = 17.19 +- 0.08
percolation energy window = 0.344 eV
--- tests of the law
largest excess over pair exponent = 0.972
box side = 1300 angstrom, samples = 8
percolation power of T = -0.2504
percolation coefficient (kB*T = 0.02 eV) = 17.5
g halved: exponent ratio 1.170, law 1.189
a halved: exponent ratio 1.661, law 1.682
hot case kB*T = 0.5 eV: percolation exponent 8.91
hot case kB*T = 2.0 eV: percolation exponent 8.37
hot case power of T = -0.045
Mott conductivity ratio, 0.0200 to 0.0025 eV = 1.369e+05
all assertions hold
```
